\section*{Why silicon oxidation switches at two different oxygen pressures}

\section{One gas, two surfaces}

Put silicon at 1600 K in an inert gas containing 0.01 Torr of oxygen. Suppose first that the surface is bare and that every oxygen molecule reaching it leaves as two SiO molecules. If oxygen and SiO crossed the gas equally easily, the SiO pressure at the surface would be twice the oxygen pressure far away, 0.02 Torr. Silica can persist in contact with silicon only if the SiO pressure reaches about 1.8 Torr. The surface therefore stays bare.

Now suppose that the surface is sealed by silica. Silicon no longer drains oxygen from the gas, so the oxygen pressure at the surface stays near 0.01 Torr. If the silica also blocks SiO from the buried silicon, the only source of SiO is dissociation of silica, which at this oxygen pressure sustains about $3\times10^{-8}$ Torr. The gas easily replaces the oxygen lost with so little SiO, and the silica survives.

Each surface thus maintains the conditions for its own persistence. In this model, that is the origin of the hysteresis. The contributions that set its width are separated below.

\section{Supply through the gas layer}

Let $P$ be the oxygen pressure in the bulk gas, $p$ that at the surface, and $q$ the SiO pressure at the surface. The bulk contains no SiO. For dilute ideal gases in a quasi-steady, isothermal layer, the molecular fluxes towards and away from the surface are
\begin{equation}
J_O=\frac{h_O(P-p)}{kT},\qquad J_S=\frac{h_S q}{kT}.
\end{equation}
For a stagnant layer of thickness $\delta$, $h_i=D_i/\delta$. Define $r=h_O/h_S$.

On bare silicon, two oxygen atoms enter per O$_2$ and one leaves per SiO. Hence $2J_O=J_S$, or
\begin{equation}
2r(P-p)=q. \label{balance}
\end{equation}
With rough diffusivities of 3.5 cm$^2$/s for O$_2$ and 2.5 cm$^2$/s for SiO, $r=1.4$. When $p\ll P$, the opening estimate becomes $q=2(1.4)(0.01)=0.028$ Torr.

\section{Equilibrium and the active-to-passive switch}

Local equilibrium gives one relation for each surface:
\begin{equation}
q=K_{\rm Si}\sqrt p\quad\text{(silicon)},\qquad
q=\frac{K}{\sqrt p}\quad\text{(silica)}.
\end{equation}
The first follows from Si + $\tfrac12$O$_2$ $\to$ SiO, the second from SiO$_2$ $\to$ SiO + $\tfrac12$O$_2$. Oxygen promotes SiO over silicon and suppresses it over silica. The curves cross at $p=p_0$, $q=p_{\rm eq}$, where both solids coexist through
\begin{equation}
{\rm Si}+{\rm SiO_2}\rightleftharpoons2{\rm SiO}.
\end{equation}
If $q<p_{\rm eq}$, silica touching silicon is consumed. Setting $p=p_0$ and $q=p_{\rm eq}$ in Eq. (\ref{balance}) gives the passivation threshold
\begin{equation}
P_{\rm up}=p_0+\frac{p_{\rm eq}}{2r}. \label{up}
\end{equation}
A nucleation barrier, neglected here, would raise it.

For the numbers, use rough formation enthalpies and entropies of $-9.4$ eV and $-1.8$ meV/K for SiO$_2$, and $-1.1$ eV and $0.83$ meV/K for SiO. With $G=H-TS$, the formation free energies at 1600 K are $-6.52$ and $-2.428$ eV. The reaction producing two SiO molecules costs $2(-2.428)+6.52=1.664$ eV. Its equilibrium constant contains $q^2$, so with a standard pressure of 750 Torr and $kT=0.1379$ eV,
\begin{equation}
p_{\rm eq}=750\,e^{-1.664/(2\times0.1379)}\ {\rm Torr}\approx1.8\ {\rm Torr}.
\end{equation}
Since $p_0\approx2\times10^{-18}$ Torr is negligible, $P_{\rm up}=1.796/2.8=0.64$ Torr, or 86 Pa.

\section{The least oxygen supply that can support silica}

On a covered surface, oxygen arrives from the gas and is also released by dissociation. Let $J_f$ be the O$_2$ flux entering the film. Surface balance gives
\begin{equation}
J_f=J_O+\tfrac12J_S.
\end{equation}
Each O$_2$ reaching the buried silicon makes one SiO$_2$, while each escaping SiO removes one. If $N$ is the number of SiO$_2$ units per volume and $x$ the film thickness,
\begin{equation}
N\frac{dx}{dt}=J_f-J_S=J_O-\tfrac12J_S. \label{growth}
\end{equation}
Insert the gas fluxes and $q=K/\sqrt p$:
\begin{equation}
N\frac{dx}{dt}=\frac{h_O}{kT}[P-F(p)],\qquad
F(p)=p+\frac{K}{2r\sqrt p}. \label{rate}
\end{equation}
A steady film requires $P=F(p)$. The first term of $F$ is the oxygen pressure retained at the surface; the second is the pressure drop needed to replace oxygen carried away by SiO. Lowering $p$ reduces the first but increases the second. Differentiation gives
\begin{align}
F'(p)&=1-\frac{K}{4r p^{3/2}}=0,\\
p_*&=\left(\frac{K}{4r}\right)^{2/3}.
\end{align}
Because $K/(2r)=2p_*^{3/2}$, the minimum is
\begin{equation}
P_{\rm gas}=F(p_*)=p_*+2p_*=3p_*. \label{gas}
\end{equation}
Below $P_{\rm gas}$, SiO loss exceeds what the gas layer can replace at every surface oxygen pressure.

At 1600 K, $K=2.65\times10^{-9}$ Torr$^{3/2}$. Thus $p_*=(2.65\times10^{-9}/5.6)^{2/3}=6.1\times10^{-7}$ Torr and $P_{\rm gas}=1.8\times10^{-6}$ Torr. Gas supply alone would make the two thresholds differ by a factor of $3.5\times10^5$.

Such a gap is not inevitable. Define $s=p_{\rm eq}/(2rp_0)$. Since $K=p_{\rm eq}\sqrt{p_0}$, we have $K/(4r)=(s/2)p_0^{3/2}$, and therefore $p_*=p_0(s/2)^{2/3}$. Silica exists at $p\geq p_0$, so the minimum lies inside its range only if $s>2$. Then
\begin{equation}
\frac{P_{\rm up}}{P_{\rm gas}}=\frac{1+s}{3(s/2)^{2/3}}.
\end{equation}
For $s\leq2$, $F$ rises throughout the silica range and the gas-only loop disappears. Here $s\approx3\times10^{17}$.

\section{Transport through the film}

The gas balance does not show whether enough oxygen can pass through the silica to rebuild it. For linear-parabolic growth, with the reverse reaction at the buried silicon neglected because $p\gg p_0$,
\begin{equation}
J_f=\frac{\Pi p}{kT(x+a)}. \label{film}
\end{equation}
Here $\Pi$ is the oxygen permeability, and the length $a$ represents the resistance of the interface reaction. The film is assumed to be impermeable to SiO. Surface balance becomes
\begin{equation}
h_O(P-p)+\frac{h_SK}{2\sqrt p}=\frac{\Pi p}{x+a}.
\end{equation}
At fixed $x$, the left side falls with $p$ and the right side rises, so they cross once. Increasing $x$ lowers the right side and moves the crossing to larger $p$.

This fixes the stability. For $P>3p_*$, $P=F(p)$ has two roots. Between them $P>F$ and the film grows; outside them it shrinks. Around the upper root, extra thickness causes shrinkage and missing thickness causes growth, so that state is stable. The lower root is unstable when it represents a real film; for $a\geq x_*$, with $x_*$ defined below, its thickness would be negative.

In a steady film $J_f=J_S$, which gives
\begin{align}
\frac{\Pi p}{x+a}&=\frac{h_SK}{\sqrt p},\\
x+a&=\frac{\Pi p^{3/2}}{h_SK}
=x_*\left(\frac p{p_*}\right)^{3/2},\qquad
x_*=\frac{\Pi}{4h_O}. \label{thickness}
\end{align}
The last form uses $p_*^{3/2}=K/(4r)$ and $rh_S=h_O$.

If $a\leq x_*$, a stable film survives down to the gas limit, $P_{\rm down}=3p_*$. If $a>x_*$, its thickness reaches zero earlier, at $p=p_*u^{2/3}$ with $u=a/x_*$. Substitution into $F$ gives
\begin{equation}
P_{\rm down}=p_*\left(u^{2/3}+2u^{-1/3}\right). \label{down}
\end{equation}
For $u\gg1$ this becomes $P_{\rm down}\approx(ah_SK/\Pi)^{2/3}$. The coefficient $h_O$ has dropped out: oxygen crosses the gas readily. Since the film is lost at $x=0$, $\Pi$ and $a$ enter only through the interface rate constant $\Pi/a$, and the competition is between the reaction at the buried silicon and escape of SiO. Diffusion through the film alone ($a=0$) would leave $P_{\rm down}=P_{\rm gas}$.

Take a rough parabolic constant $B=0.1$ $\mu$m$^2$/h at an oxygen pressure $P_1=760$ Torr, with $a=15$ nm and $N=2.2\times10^{22}$ cm$^{-3}$. Without SiO loss a thick film obeys $x^2=Bt$, so $N\,dx/dt=NB/(2x)$. Comparison with Eq. (\ref{film}) for $x\gg a$ and $p=P_1$ gives $\Pi=NBkT/(2P_1)=6.7\times10^{-10}$ cm$^2$/s. For $\delta=1$ cm, $h_O=3.5$ cm/s and $x_*=\Pi/(14\ {\rm cm/s})=4.8\times10^{-4}$ nm. This is smaller than an atom, so the gas-limited fold cannot be read as a real film thickness. With $u=3.15\times10^4$,
\begin{equation}
P_{\rm down}\approx(6.07\times10^{-7})(998)\ {\rm Torr}
=6.1\times10^{-4}\ {\rm Torr},
\end{equation}
or 0.081 Pa. Under these assumptions, the finite rate of the interface reaction raises the return threshold by a factor of about 330 and cuts the loop ratio from $3.5\times10^5$ to about $1.1\times10^3$.

Time integration of the film equation was tested on both sides of this threshold. At $1.2P_{\rm down}$, films starting at 1 and 20 nm both approach 4.7 nm; at $0.8P_{\rm down}$, a 5 nm film disappears.

The estimate depends on the growth law at small thickness. At fixed $\Pi$, it varies nearly as $a^{2/3}$. Very thin oxides can grow faster than the linear-parabolic law, which would move the return towards $P_{\rm gas}$.

Two further assumptions matter. First, growth data at 760 Torr are extrapolated linearly over six decades of pressure. If the interface rate instead varied as $p^{0.8}$, matched at 760 Torr, $P_{\rm down}$ would be about $7\times10^{-5}$ Torr.

Second, SiO is assumed not to pass through the film, although its pressure at the buried interface is near $p_{\rm eq}$. Two SiO molecules formed there consume one SiO$_2$ unit, but can make two when oxidised at the outer surface. With the same length $a$ for SiO, this gain would match that from oxygen uptake near the calculated $P_{\rm down}$ if the SiO permeability were only $2P_{\rm down}/p_{\rm eq}\approx7\times10^{-4}$ of $\Pi$. At such small SiO permeabilities it too would move the return towards $P_{\rm gas}$. If SiO permeated as easily as oxygen, however, a 1 nm film would be lost well above $P_{\rm gas}$. The value of $P_{\rm down}$ is therefore a model estimate, not a prediction for a particular furnace.

\section{Both states at 0.01 Torr}

The pressure 0.01 Torr lies between the thresholds. Bare silicon has $q=0.028$ Torr, far below $p_{\rm eq}$, and recedes at 0.30 $\mu$m/h. Sealed silica has $q=2.65\times10^{-9}/\sqrt{0.01}=2.65\times10^{-8}$ Torr. Replacing the oxygen lost with this SiO needs a pressure drop of only $q/(2r)\approx9.5\times10^{-9}$ Torr.

With SiO as the only loss, Eq. (\ref{thickness}) gives a steady film of about 990 nm. This is a distant limit. The parabolic constant scales with oxygen pressure in this model and is about $1.3\times10^{-6}$ $\mu$m$^2$/h here, so the growth time $x^2/B$ is of order $10^6$ h.

A complete thin film would grow at this pressure, yet bare silicon does not passivate. The film equation assumes complete coverage. In the local-equilibrium picture, isolated silica patches instead touch silicon under SiO at less than $p_{\rm eq}$ and are consumed. Local equilibrium on bare silicon is an idealisation. Even if every O$_2$ molecule striking the surface reacts, the finite impingement rate leaves about $1.4\times10^{-6}$ Torr of oxygen there, and the gas is supersaturated in silica by about $10^4$; a slower reaction leaves more. Silica can therefore also deposit on the patches from the gas. This competition is neglected here, so the bare branch assumes that consumption of the patches wins.

\section{Temperature}

At fixed $r$, and with $p_0$ neglected in $P_{\rm up}$, the exponential factors have apparent energies
\begin{align}
E_{\rm up}&=\frac{2H_{\rm SiO}-H_{{\rm SiO}_2}}2=3.6\ {\rm eV},\\
E_{\rm gas}&=\frac23(H_{\rm SiO}-H_{{\rm SiO}_2})=5.5\ {\rm eV}.
\end{align}
The lower gas limit rises faster on heating. The gas-only ratio falls from $2.6\times10^6$ at 1400 K to $3.5\times10^5$ at 1600 K. The temperature dependence of $P_{\rm down}$ also needs that of $\Pi$ and $a$, which is not modelled here.

\section{Smoke in the gas}

Outgoing SiO can meet incoming oxygen and form silica smoke. Let $\zeta$ run from 0 at the surface to 1 in the bulk, and let SiO be removed at a rate proportional to its pressure. With local pressures $q(\zeta)$ and $p(\zeta)$,
\begin{equation}
q''=m^2q,\qquad rp''=\tfrac12m^2q=\tfrac12q''.
\end{equation}
At the passivation threshold, $q(0)=p_{\rm eq}$ and $q(1)=0$, so
\begin{equation}
q=p_{\rm eq}\frac{\sinh[m(1-\zeta)]}{\sinh m},\qquad
-q'(0)=p_{\rm eq}m\coth m.
\end{equation}
Integrating the oxygen equation twice gives $p-q/(2r)=A+C\zeta$. Neglecting $p_0$, $p(0)=0$ and hence $A=-p_{\rm eq}/(2r)$. Surface balance requires $p'(0)=-q'(0)/(2r)$, so $C=-q'(0)/r=p_{\rm eq}m\coth m/r$. At $\zeta=1$,
\begin{equation}
P_{\rm up}^{\rm smoke}=\frac{p_{\rm eq}}{2r}(2m\coth m-1).
\end{equation}
For $m\to0$ the factor is 1. For the illustrative value $m=1$ it is 1.63, which raises the threshold to about 1.04 Torr. The smoke-free layer has a peak supersaturation of $2\times10^8$ at $P_{\rm up}$, so smoke is strongly favoured thermodynamically. Its actual rate is not determined here.

\section{Real furnaces and the weight of each effect}

The example represents silicon in an inert gas near atmospheric pressure. Its material parameters are rough typical values, and 1600 K is hotter than usual wafer processing. The layer thickness cancels from $P_{\rm up}$ and $P_{\rm gas}$, but for $u\gg1$ a thinner layer raises $P_{\rm down}$ as $\delta^{-2/3}$, because SiO escapes faster. These statements hold only while evaporation is fast compared with gas transport. For the evaporation probability assumed below, the two resistances are equal near $\delta=0.01$ cm, and for thinner layers $P_{\rm down}$ levels off near 0.012 Torr.

Some omissions are small for these numbers. At $P_{\rm up}$, SiO makes up 0.24\% of the total pressure, which supports the dilute-gas treatment. For an assumed SiO evaporation probability of 0.01, the evaporation resistance is 1.1\% of the gas resistance. Two omissions are larger. Atomic oxygen in equilibrium with $p_*$ has a pressure of about $3\times10^{-7}$ Torr; including it shifts $P_{\rm gas}$ by roughly 10\% and shortens the stripping time at zero bulk oxygen, given below, to about 14 h. Direct evaporation of SiO$_2$ molecules is also left out. For a gas-phase formation enthalpy between $-305$ and $-322$ kJ/mol, its pressure is about $3\times10^{-8}$ to $2\times10^{-7}$ Torr, independent of $p$. This would raise $P_{\rm down}$ by 15\% to a factor of two and cut the steady film at 0.01 Torr from 990 nm to between about 500 and 150 nm.

Two other effects can govern an experiment. The first is time: if the film blocks SiO, stripping 1 nm of sealed silica takes 15 h with no bulk oxygen and about 400 h at $P_{\rm down}/2$. SiO passing through the film can make stripping with no bulk oxygen much faster. A faster pressure sweep can pass well below $P_{\rm down}$ before the film is lost.

The second is leakage through holes. For an assumed oxygen reaction probability of 0.05 on silicon, finely spaced holes covering 0.27\% of the area halve the surface oxygen pressure if SiO exchange with the silica is neglected. That exchange is not small: if SiO from the holes condenses on the silica with probability 0.01, about 99\% of it redeposits and consumes more oxygen, and the area needed falls to about 0.14\%. At the hole edges silicon again touches silica, and the holes can widen while the local SiO pressure is below $p_{\rm eq}$. A damaged film may therefore fail above $P_{\rm down}$; how far above depends on hole growth and healing, which this model does not determine. The remaining values are listed in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Temperature: 1600 K
SiO2 formation enthalpy: -9.4 eV
SiO2 formation entropy: -1.8 meV/K
SiO formation enthalpy: -1.1 eV
SiO formation entropy: 0.83 meV/K
O2 diffusivity: 3.5 cm2/s
SiO diffusivity: 2.5 cm2/s
Gas-layer thickness: 1 cm
Transfer ratio r: 1.4
Total gas pressure: 760 Torr
Parabolic constant at 760 Torr O2: 0.1 um2/h
Interface-reaction length a: 15 nm
SiO2 number density: 2.2e+22 cm^-3
Si number density: 5e+22 cm^-3
Silica dissociation constant K: 2.651e-09 Torr^1.5
SiO pressure p_eq over Si+SiO2: 1.796 Torr
O2 pressure p0 over Si+SiO2: 2.178e-18 Torr
Loop parameter s: 2.946e+17
Oxygen permeability Pi: 6.662e-10 cm2/s
Fold surface pressure p_star: 6.074e-07 Torr
Fold thickness x_star: 0.0004758 nm
Ratio a/x_star: 3.152e+04
Active-to-passive P_up: 0.6416 Torr
Active-to-passive P_up: 85.54 Pa
Gas-layer lower bound P_gas: 1.822e-06 Torr
Passive-to-active P_down: 0.0006062 Torr
Passive-to-active P_down: 0.08082 Pa
Loop ratio P_up/P_down: 1058
Gas-only loop ratio P_up/P_gas: 3.521e+05
Example bulk O2 pressure: 0.01 Torr
Bare-surface SiO at example P: 0.028 Torr
Covered-surface SiO at example P: 2.651e-08 Torr
Covered-surface O2 at example P: 0.01 Torr
Steady silica film at example P: 990.1 nm
Active Si recession at example P: 0.3042 um/h
Steady film at 1.2 P_down: 4.718 nm
Apparent energy of P_up: 3.6 eV
Apparent energy of P_gas: 5.533 eV
At 1400 K: P_up 0.0154 Torr, P_gas 5.9e-09 Torr, ratio 2.61e+06
At 1500 K: P_up 0.113 Torr, P_gas 1.26e-07 Torr, ratio 8.97e+05
Time to strip 1 nm at P=0: 15 h
Time to strip 1 nm at P_down/2: 404.5 h
Gas-layer diffusion time: 0.2857 s
P_up factor for smoke with m=1: 1.626
Peak gas supersaturation at P_up: 2.089e+08
SiO share of total pressure at P_up: 0.2364 %
Assumed O2 reaction probability: 0.05
Bare area that halves surface O2: 0.2721 %
Assumed SiO evaporation probability: 0.01
Evaporation/gas resistance ratio: 1.14 %
\end{verbatim}
